# Radial and one-axis widths of an exponential electron blur: a program that tests the result

```python
"""Widths of an isotropic three-dimensional exponential reaction density.

Result under test: if the probability per unit VOLUME is proportional to
exp(-r/a), the RMS radius is sqrt(12)*a and the standard deviation of the
displacement along one axis is 2*a.
Symbols: a = decay length (nm), r = distance from the origin (nm),
x = displacement along one axis (nm), rho = distance from that axis (nm).
"""
import numpy as np
from math import exp, factorial, log, pi, sqrt
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq, minimize_scalar

a = 1.5  # nm, round model value


def close(value, reference, rel):
    return abs(value - reference) <= rel * abs(reference)


# Radial integrals by quadrature against n! a^(n+1)
far = 60 * a  # the neglected tail is below 1e-18 of each integral
for n in range(5):
    numeric = quad(lambda r: r**n * exp(-r / a), 0, far,
                   points=[5 * a, 15 * a], epsabs=1e-12)[0]
    assert close(numeric, factorial(n) * a**(n + 1), 1e-8)

# Direct Cartesian midpoint sums over one octant; reflections give the rest.
# The cusp at the origin limits the accuracy to a few parts in 1e5.
h = 0.25 * a
c = (np.arange(120) + 0.5) * h
r_grid = np.sqrt(c[:, None, None]**2 + c[None, :, None]**2
                 + c[None, None, :]**2)
weight = np.exp(-r_grid / a)
total = weight.sum()
norm_grid = 8 * h**3 * total
rms_grid = sqrt((weight * r_grid**2).sum() / total)
mean_grid = (weight * r_grid).sum() / total
layers = weight.sum(axis=(1, 2))
sd_grid = sqrt((layers * c**2).sum() / total)
slab_grid = layers[c < 2 * a].sum() / total

norm_formula = 8 * pi * a**3
rms_formula = sqrt(12) * a
sd_formula = 2 * a
assert close(norm_grid, norm_formula, 2e-4)
assert close(rms_grid, rms_formula, 2e-4)
assert close(sd_grid, sd_formula, 2e-4)
assert close(mean_grid, 3 * a, 2e-4)


# Axis profile: formula against integration over the transverse plane
def profile(x):
    return (1 + abs(x) / a) * exp(-abs(x) / a) / (4 * a)


def profile_direct(x):
    integral = quad(lambda rho: 2 * pi * rho * exp(-sqrt(x*x + rho*rho) / a),
                    0, far, points=[5 * a, 15 * a], epsabs=1e-12)[0]
    return integral / norm_formula


for x in (0.0, 0.4, 1.5, 3.0, 7.0):
    assert close(profile_direct(x), profile(x), 1e-7)
area = 2 * quad(profile, 0, far, points=[5 * a, 15 * a])[0]
variance = 2 * quad(lambda x: x * x * profile(x), 0, far,
                    points=[5 * a, 15 * a])[0]
assert close(area, 1, 1e-7)
assert close(variance, 4 * a**2, 1e-7)

# Most probable radius by numerical maximization of the shell density
peak = minimize_scalar(lambda r: -r * r * exp(-r / a), bounds=(0, 10 * a),
                       method="bounded", options={"xatol": 1e-8}).x
assert close(peak, 2 * a, 1e-5)

# Enclosed fractions
s = sqrt(12)
sphere_formula = 1 - exp(-s) * (1 + s + s * s / 2)
sphere_direct = quad(lambda r: 4 * pi * r * r * exp(-r / a), 0,
                     rms_formula)[0] / norm_formula
assert close(sphere_direct, sphere_formula, 1e-8)
slab_formula = 1 - 2 * exp(-2)
# Midpoint layers of finite thickness: error of order (h/a)^2/100
assert close(slab_grid, slab_formula, 1.5e-3)

# Half-maximum width of the axis profile, and of a Gaussian of equal sigma
u_half = brentq(lambda u: (1 + u) * exp(-u) - 0.5, 0.1, 10)
fwhm = 2 * u_half * a
assert close(profile_direct(fwhm / 2), profile_direct(0) / 2, 1e-7)
fwhm_gauss = 2 * sqrt(2 * log(2)) * sd_formula
gauss_ratio = exp(-(fwhm_gauss / 2)**2 / (2 * sd_formula**2))
assert close(gauss_ratio, 0.5, 1e-12)
assert fwhm < fwhm_gauss

# Mistaken reading: exp(-r/a)/a taken as density per unit RADIUS
wrong_r2 = quad(lambda r: r * r * exp(-r / a) / a, 0, far,
                points=[5 * a, 15 * a])[0]
wrong_x2 = dblquad(lambda mu, r: (r * mu)**2 * exp(-r / a) / (2 * a),
                   0, 40 * a, -1, 1)[0]
assert close(sqrt(wrong_r2), sqrt(2) * a, 1e-7)
assert close(sqrt(wrong_x2), sqrt(2 / 3) * a, 1e-6)

print(f"decay length a                          {a:.3f} nm")
print(f"grid spacing                            {h:.3f} nm")
print(f"grid half-width                         {120 * h:.1f} nm")
print(f"normalization integral, grid            {norm_grid:.3f} nm^3")
print(f"normalization integral, 8 pi a^3        {norm_formula:.3f} nm^3")
print(f"mean square radius, 12 a^2              {12 * a**2:.3f} nm^2")
print(f"axis variance, 4 a^2                    {4 * a**2:.3f} nm^2")
print(f"axis variance from profile              {variance:.3f} nm^2")
print(f"RMS radius, grid                        {rms_grid:.3f} nm")
print(f"RMS radius, sqrt(12) a                  {rms_formula:.3f} nm")
print(f"axis standard deviation, grid           {sd_grid:.3f} nm")
print(f"axis standard deviation, 2 a            {sd_formula:.3f} nm")
print(f"ratio RMS radius / axis deviation, grid {rms_grid / sd_grid:.4f}")
print(f"mean radius, grid                       {mean_grid:.3f} nm")
print(f"mean radius, 3 a                        {3 * a:.3f} nm")
print(f"most probable radius, numerical         {peak:.3f} nm")
print(f"fraction inside sphere of RMS radius    {sphere_formula:.4f}")
print(f"fraction with |x| < 2a, formula         {slab_formula:.4f}")
print(f"fraction with |x| < 2a, grid            {slab_grid:.4f}")
print(f"half-maximum root u                     {u_half:.4f}")
print(f"FWHM of axis profile                    {fwhm:.3f} nm")
print(f"FWHM of Gaussian with same deviation    {fwhm_gauss:.3f} nm")
print(f"mistaken reading: RMS radius            {sqrt(wrong_r2):.3f} nm")
print(f"mistaken reading: axis deviation        {sqrt(wrong_x2):.3f} nm")
print("all good")
```

Printed output:

```
decay length a                          1.500 nm
grid spacing                            0.375 nm
grid half-width                         45.0 nm
normalization integral, grid            84.822 nm^3
normalization integral, 8 pi a^3        84.823 nm^3
mean square radius, 12 a^2              27.000 nm^2
axis variance, 4 a^2                    9.000 nm^2
axis variance from profile              9.000 nm^2
RMS radius, grid                        5.196 nm
RMS radius, sqrt(12) a                  5.196 nm
axis standard deviation, grid           3.000 nm
axis standard deviation, 2 a            3.000 nm
ratio RMS radius / axis deviation, grid 1.7321
mean radius, grid                       4.500 nm
mean radius, 3 a                        4.500 nm
most probable radius, numerical         3.000 nm
fraction inside sphere of RMS radius    0.6725
fraction with |x| < 2a, formula         0.7293
fraction with |x| < 2a, grid            0.7297
half-maximum root u                     1.6783
FWHM of axis profile                    5.035 nm
FWHM of Gaussian with same deviation    7.064 nm
mistaken reading: RMS radius            2.121 nm
mistaken reading: axis deviation        1.225 nm
all good
```
